# Latent heat of a first-order Landau ferroelectric at 700 K: verification in Python

```python
"""Latent heat of a first-order Landau ferroelectric.

Result under test: L = Tc * Ps**2 / (2 * eps0 * C), for the free energy density
G(P,T) = a P^2/2 - b P^4/4 + c P^6/6,  a = (T - T0)/(eps0 C).
Tc: equilibrium transition temperature, Ps: polarization jump at Tc,
C: Curie constant of the nonpolar phase, T0: Curie-Weiss temperature,
b, c: positive constants, gap = Tc - T0. SI units inside the program.
Material values are round illustrative numbers, not fitted to any compound.
The usual lead titanate coefficients give a smaller gap, a larger jump and a
larger latent heat, and clamping at zero misfit then makes the transition
continuous, so the film results below do not carry over to that compound.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy.constants import epsilon_0 as eps0, k as kB, e as charge
from scipy.optimize import brentq, fsolve, minimize_scalar

Tc, curie, Ps, gap = 700.0, 1.0e5, 0.20, 40.0
T0 = Tc - gap
slope_a = 1 / (eps0 * curie)
a_c = slope_a * gap
b0, c0 = 4 * a_c / Ps**2, 3 * a_c / Ps**4


def landau(T, b=b0, c=c0, t0=T0, rate_b=0.0, rate_c=0.0):
    """Free energy density as a polynomial in P."""
    bT = b * (1 + rate_b * (T - Tc))
    cT = c * (1 + rate_c * (T - Tc))
    return Polynomial([0, 0, slope_a * (T - t0) / 2, 0, -bT / 4, 0, cT / 6])


def polar_minimum(G):
    """Largest real stationary point; zero if no polar state exists."""
    roots = G.deriv().roots()
    return roots[np.abs(roots.imag) < 1e-7].real.max()


def polar_energy(T, **kw):
    G = landau(T, **kw)
    return G(polar_minimum(G))


def numeric_latent(T, **kw):
    """T times the entropy jump, from the slope of the minimized energy."""
    h = 0.01
    return T * (polar_energy(T + h, **kw) - polar_energy(T - h, **kw)) / (2 * h)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Latent heat from the definition, and its independence of the gap
L = Tc * Ps**2 / (2 * eps0 * curie)
dS = L / Tc
L_numeric = numeric_latent(Tc)
assert close(L_numeric, L, 1e-5)
for other_gap in (10.0, 100.0):
    ac = slope_a * other_gap
    trial = numeric_latent(Tc, b=4 * ac / Ps**2, c=3 * ac / Ps**4,
                           t0=Tc - other_gap)
    assert close(trial, L, 1e-5)

# The global minimum really jumps at Tc
grid = np.linspace(0, 0.4, 40001)
P_below = grid[np.argmin(landau(Tc - 0.1)(grid))]
P_above = grid[np.argmin(landau(Tc + 0.1)(grid))]
assert close(P_below, Ps, 0.005) and P_above == 0

# Susceptibilities from the response to a small field
chi = []
for start in (0.0, Ps):
    G1 = landau(Tc).deriv()
    field = 100.0
    up = brentq(lambda P: G1(P) - field, start - 0.001, start + 0.001, xtol=1e-15)
    dn = brentq(lambda P: G1(P) + field, start - 0.001, start + 0.001, xtol=1e-15)
    chi.append((up - dn) / (2 * field * eps0))
assert close(chi[0], curie / gap, 1e-4)
assert close(chi[1], curie / (4 * gap), 1e-4)


# Coexistence in a field: temperature and both polarizations
def coexist(field, guess):
    def equations(v):
        G = landau(Tc + v[0] * gap)
        p, q = v[1] * Ps, v[2] * Ps
        return [(G.deriv()(p) - field) / (a_c * Ps),
                (G.deriv()(q) - field) / (a_c * Ps),
                (G(q) - G(p) - field * (q - p)) / (a_c * Ps**2)]
    v, info, flag, message = fsolve(equations, guess, xtol=1e-12, full_output=True)
    assert np.max(np.abs(equations(v))) < 1e-9, message
    return v


small = 1e4
v_plus = coexist(small, [0, 0, 1])
v_minus = coexist(-small, [0, 0, 1])
dTdE = gap * (v_plus[0] - v_minus[0]) / (2 * small)
L_clapeyron = Tc * Ps / dTdE
assert close(L_clapeyron, L, 1e-4)


# End of the first-order line: lowest curvature over P reaches zero
def lowest_curvature(T):
    return minimize_scalar(landau(T).deriv(2), bounds=(0.01, Ps),
                           method="bounded", options={"xatol": 1e-10})


T_end = brentq(lambda T: lowest_curvature(T).fun, Tc, Tc + 3 * gap)
E_end = landau(T_end).deriv()(lowest_curvature(T_end).x)
assert close(T_end, T0 + 2.4 * gap, 1e-6)
assert close(E_end, 1.28 * np.sqrt(0.4) * a_c * Ps, 1e-5)

# Latent heat at half the endpoint field, followed from zero field
v = np.array([0.0, 0.0, 1.0])
for fraction in np.linspace(0, 0.5, 21):
    v = coexist(fraction * E_end, v)
T_half = Tc + gap * v[0]
dS_half = slope_a * Ps**2 * (v[2]**2 - v[1]**2) / 2
L_half = T_half * dS_half
assert v[2] - v[1] > 0.1
step = 0.001 * E_end
slope_half = gap * (coexist(0.5 * E_end + step, v)[0]
                    - coexist(0.5 * E_end - step, v)[0]) / (2 * step)
assert close(slope_half, Ps * (v[2] - v[1]) / dS_half, 1e-4)


# Heat of a delayed jump: enthalpy difference, checked by Gibbs-Helmholtz
def jump_heat(T, P):
    return T * slope_a * P**2 / 2 - landau(T)(P)


for T in (680.0, 710.0):
    h = 0.01
    enthalpy = -T**2 * (polar_energy(T + h) / (T + h)
                        - polar_energy(T - h) / (T - h)) / (2 * h)
    assert close(jump_heat(T, polar_minimum(landau(T))), -enthalpy, 1e-5)
T_super = T0 + 4 * gap / 3
assert polar_minimum(landau(T_super - 0.01)) > 0.5 * Ps
assert polar_minimum(landau(T_super + 0.01)) < 1e-3 * Ps
P_super = Ps * np.sqrt(2 / 3)
assert close(polar_minimum(landau(T_super - 1e-4)), P_super, 0.005)
P_cool = polar_minimum(landau(T0))
heat_super, heat_cool = jump_heat(T_super, P_super), jump_heat(T0, P_cool)

# Coefficients b or c proportional to temperature near Tc
L_b = numeric_latent(Tc, rate_b=1 / Tc)
L_c = numeric_latent(Tc, rate_c=1 / Tc)
assert close(L_b, L * (1 - 2 * gap / Tc), 1e-4)
assert close(L_c, L * (1 + gap / Tc), 1e-4)

# Clamping energy of a film with fixed in-plane strain
s11s, s12s, Qs, us, Psym, x1, x2 = sp.symbols("s11 s12 Q u P x1 x2")
elastic = (-s11s * (x1**2 + x2**2) / 2 - s12s * x1 * x2
           - Qs * (x1 + x2) * Psym**2)
stress = sp.solve([-sp.diff(elastic, x1) - us, -sp.diff(elastic, x2) - us],
                  [x1, x2], dict=True)[0]
clamped = (elastic + us * (x1 + x2)).subs(stress)
assert sp.simplify(clamped - (us - Qs * Psym**2)**2 / (s11s + s12s)) == 0

Q12, s11, s12, misfit = -0.026, 8.0e-12, -2.5e-12, -0.005
b_film = b0 - 4 * Q12**2 / (s11 + s12)
film = []
for u in (0.0, misfit):
    t0_film = T0 + 4 * u * Q12 / (s11 + s12) / slope_a
    gap_film = 3 * b_film**2 / (16 * c0 * slope_a)
    T_film = brentq(lambda T: polar_energy(T, b=b_film, t0=t0_film),
                    t0_film + 1, t0_film + 1.3 * gap_film)
    L_film = numeric_latent(T_film, b=b_film, t0=t0_film)
    P2_film = 3 * b_film / (4 * c0)
    assert close(T_film, t0_film + gap_film, 1e-6)
    assert close(L_film, T_film * slope_a * P2_film / 2, 1e-4)
    film.append((T_film, L_film))

# Scales per perovskite cell, use conditions and hafnia comparison
cell_volume, atoms = 0.064e-27, 5
heat_capacity = 3 * atoms * kB / cell_volume
T_use, E_use, eps_hafnia = 358.0, 1.0e8, 35.0
P_use = polar_minimum(landau(T_use))
T0_hafnia = Tc - curie / eps_hafnia
assert E_use > E_end and T0_hafnia < 0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


MJ = 1e6
show("Transition temperature Tc", Tc, "K")
show("Curie constant C", curie, "K")
show("Polarization jump Ps", Ps, "C/m^2")
show("Chosen gap Tc-T0", gap, "K")
show("Curie-Weiss temperature T0", T0, "K")
show("Vacuum permittivity", eps0, "F/m", 5)
show("Slope da/dT", slope_a, "J m/(C^2 K)")
show("Coefficient a at Tc", a_c, "J m/C^2")
show("Coefficient b", b0, "J m^5/C^4")
show("Coefficient c", c0, "J m^9/C^6")
show("Entropy jump", dS, "J/(m^3 K)", 5)
show("Latent heat, formula", L / MJ, "MJ/m^3")
show("Latent heat, minimized energy", L_numeric / MJ, "MJ/m^3")
show("Latent heat, Clapeyron slope", L_clapeyron / MJ, "MJ/m^3")
show("Clapeyron slope dT/dE", dTdE * 1e5, "K per kV/cm")
show("Susceptibility just above Tc", chi[0])
show("Susceptibility just below Tc", chi[1])
show("Assumed cell volume", cell_volume * 1e27, "nm^3")
show("Latent heat per cell", L * cell_volume / charge * 1e3, "meV", 3)
show("Entropy jump per cell", dS * cell_volume / kB, "kB", 3)
show("Classical heat capacity", heat_capacity / MJ, "MJ/(m^3 K)", 3)
show("Equivalent lattice temperature change", L / heat_capacity, "K", 3)
show("Superheating limit", T_super, "K")
show("Heat of jump at superheating limit", heat_super / MJ, "MJ/m^3", 3)
show("Heat of jump at T0 on cooling", heat_cool / MJ, "MJ/m^3", 3)
show("Latent heat if b grows as T", L_b / MJ, "MJ/m^3", 3)
show("Latent heat if c grows as T", L_c / MJ, "MJ/m^3", 3)
show("Rough Q12", Q12, "m^4/C^2")
show("Rough s11", s11, "1/Pa")
show("Rough s12", s12, "1/Pa")
show("Clamping reduction of b", 100 * (1 - b_film / b0), "%", 3)
show("Clamped film Tc, no misfit", film[0][0], "K")
show("Clamped film latent heat, no misfit", film[0][1] / MJ, "MJ/m^3", 3)
show("Misfit strain", 100 * misfit, "%")
show("Clamped film Tc with misfit", film[1][0], "K")
show("Clamped film latent heat with misfit", film[1][1] / MJ, "MJ/m^3", 3)
show("Endpoint temperature", T_end, "K")
show("Endpoint field", E_end / 1e8, "MV/cm", 3)
show("Coexistence T at half endpoint field", T_half, "K")
show("Latent heat at half endpoint field", L_half / MJ, "MJ/m^3", 3)
show("Rough memory operating field", E_use / 1e8, "MV/cm")
show("Use temperature", T_use, "K")
show("Model polarization at use temperature", P_use, "C/m^2", 3)
show("Rough hafnia permittivity", eps_hafnia)
show("T0 implied by hafnia permittivity", T0_hafnia, "K")
print("PASS")
```

Output:

```
Transition temperature Tc: 700 K
Curie constant C: 1e+05 K
Polarization jump Ps: 0.2 C/m^2
Chosen gap Tc-T0: 40 K
Curie-Weiss temperature T0: 660 K
Vacuum permittivity: 8.8542e-12 F/m
Slope da/dT: 1.129e+06 J m/(C^2 K)
Coefficient a at Tc: 4.518e+07 J m/C^2
Coefficient b: 4.518e+09 J m^5/C^4
Coefficient c: 8.471e+10 J m^9/C^6
Entropy jump: 22588 J/(m^3 K)
Latent heat, formula: 15.81 MJ/m^3
Latent heat, minimized energy: 15.81 MJ/m^3
Latent heat, Clapeyron slope: 15.81 MJ/m^3
Clapeyron slope dT/dE: 0.8854 K per kV/cm
Susceptibility just above Tc: 2500
Susceptibility just below Tc: 625
Assumed cell volume: 0.064 nm^3
Latent heat per cell: 6.32 meV
Entropy jump per cell: 0.105 kB
Classical heat capacity: 3.24 MJ/(m^3 K)
Equivalent lattice temperature change: 4.89 K
Superheating limit: 713.3 K
Heat of jump at superheating limit: 10.5 MJ/m^3
Heat of jump at T0 on cooling: 20.9 MJ/m^3
Latent heat if b grows as T: 14 MJ/m^3
Latent heat if c grows as T: 16.7 MJ/m^3
Rough Q12: -0.026 m^4/C^2
Rough s11: 8e-12 1/Pa
Rough s12: -2.5e-12 1/Pa
Clamping reduction of b: 10.9 %
Clamped film Tc, no misfit: 691.8 K
Clamped film latent heat, no misfit: 13.9 MJ/m^3
Misfit strain: -0.5 %
Clamped film Tc with misfit: 775.5 K
Clamped film latent heat with misfit: 15.6 MJ/m^3
Endpoint temperature: 756 K
Endpoint field: 0.0731 MV/cm
Coexistence T at half endpoint field: 729.5 K
Latent heat at half endpoint field: 11.8 MJ/m^3
Rough memory operating field: 1 MV/cm
Use temperature: 358 K
Model polarization at use temperature: 0.309 C/m^2
Rough hafnia permittivity: 35
T0 implied by hafnia permittivity: -2157 K
PASS
```
